# Kotani's effective moments for t2g^n ions and the d4 case: a program that tests the result

```python
"""Effective magnetic moments of octahedral t2g^n ions (Kotani theory).

Result under test: for Hund coupling JH >> zeta and JH >> kT, mu_eff^2 (in mu_B^2) is a
closed function of x = zeta/(k T); for n = 4 it is
 3[24+(x/2-9)e^(-x/2)+(5x/2-15)e^(-3x/2)] / [x(1+3e^(-x/2)+5e^(-3x/2))].
For n = 4 and any JH, the zero-temperature susceptibility is
 chi = 12 c2 mu_B^2 / gap, with a = 5 JH/zeta, R = sqrt((a+1)^2+8),
 gap = zeta (R-a)/2 and c2 = (1+(a+1)/R)/2 (weight of 3P0 in the ground state).
Symbols: zeta = one-electron spin-orbit constant, JH = Kanamori exchange,
kT = thermal energy, mu_eff^2 = 3 kT chi / mu_B^2 per ion, g_e = 2.
Independent road: all t2g^n states built from real d orbitals, with chi taken
from the thermal magnetization in a small applied field.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

# ---------- orbital angular momentum of the d shell, projected on t2g ----------
m_values = np.arange(2, -3, -1)
l_plus = np.zeros((5, 5), complex)
for col in range(1, 5):
    m = m_values[col]
    l_plus[col - 1, col] = math.sqrt(6 - m * (m + 1))
l_d = [(l_plus + l_plus.conj().T) / 2,
       (l_plus - l_plus.conj().T) / 2j,
       np.diag(m_values).astype(complex)]
r = 1 / math.sqrt(2)
t2g = np.array([[0, 1j * r, 0, 1j * r, 0],      # yz
                [0, -r, 0, r, 0],               # xz
                [-1j * r, 0, 0, 0, 1j * r]]).T  # xy
l_t = [t2g.conj().T @ op @ t2g for op in l_d]
# The projected operators obey the algebra of minus an angular momentum l = 1.
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    assert np.allclose(l_t[i] @ l_t[j] - l_t[j] @ l_t[i], -1j * l_t[k])
assert np.allclose(sum(op @ op for op in l_t), 2 * np.eye(3))

# ---------- many-electron operators, spin-orbital index = 2*orbital + spin ----------
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
lower = np.array([[0, 1], [0, 0]], complex)
parity = np.diag([1, -1]).astype(complex)
annihilate = []
for p in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, parity if q < p else lower if q == p else np.eye(2))
    annihilate.append(op)
create = [op.conj().T for op in annihilate]
number = [create[p] @ annihilate[p] for p in range(6)]


def one_body(matrix):
    total = np.zeros((64, 64), complex)
    for p in range(6):
        for q in range(6):
            if abs(matrix[p, q]) > 1e-14:
                total += matrix[p, q] * create[p] @ annihilate[q]
    return total


spin_orbit = one_body(sum(np.kron(l_t[i], spin[i]) for i in range(3)))
moment_z = one_body(np.kron(l_t[2], np.eye(2)) + 2 * np.kron(np.eye(3), spin[2]))

# Kanamori interaction for JH = 1; U only shifts all states of fixed n, so U = 3.
U = 3.0
U_prime = U - 2.0
kanamori = np.zeros((64, 64), complex)
for a in range(3):
    au, ad = 2 * a, 2 * a + 1
    kanamori += U * number[au] @ number[ad]
    for b in range(3):
        if a == b:
            continue
        bu, bd = 2 * b, 2 * b + 1
        kanamori += U_prime * number[au] @ number[bd]
        kanamori += 0.5 * (U_prime - 1) * (number[au] @ number[bu]
                                           + number[ad] @ number[bd])
        kanamori -= create[au] @ annihilate[ad] @ create[bd] @ annihilate[bu]
        kanamori += create[au] @ create[ad] @ annihilate[bd] @ annihilate[bu]

electron_count = np.rint(np.diag(sum(number)).real).astype(int)
sector = {}
for n in range(1, 7):
    idx = np.where(electron_count == n)[0]
    sector[n] = [op[np.ix_(idx, idx)] for op in (spin_orbit, kanamori, moment_z)]


def levels(n, zeta, JH):
    so, coul, _ = sector[n]
    energy = np.linalg.eigvalsh(zeta * so + JH * coul)
    return energy - energy[0]


def mu2_full(n, zeta, JH, kT):
    """mu_eff^2 from the thermal magnetization in a small field."""
    so, coul, mz = sector[n]
    field = 1e-3 * kT                       # mu_B * B
    energy, vec = np.linalg.eigh(zeta * so + JH * coul + field * mz)
    weight = np.exp(-(energy - energy[0]) / kT)
    expect = np.einsum('ij,ij->j', vec.conj(), mz @ vec).real
    magnetization = -(weight @ expect) / weight.sum()
    return 3 * kT * magnetization / field


def kotani_mu2(n, x, exp=math.exp):
    """Closed formulas for JH >> zeta and JH >> kT."""
    if n == 1:
        e = exp(-3 * x / 2)
        return (8 + (3 * x - 8) * e) / (x * (2 + e))
    if n == 2:
        e1, e0 = exp(-x), exp(-3 * x / 2)
        return 3 * (5 * x / 2 + 15 + (x / 2 + 9) * e1 - 24 * e0) / (
            x * (5 + 3 * e1 + e0))
    if n == 4:
        e1, e2 = exp(-x / 2), exp(-3 * x / 2)
        return 3 * (24 + (x / 2 - 9) * e1 + (5 * x / 2 - 15) * e2) / (
            x * (1 + 3 * e1 + 5 * e2))
    if n == 5:
        e = exp(-3 * x / 2)
        return (3 * x + 8 - 8 * e) / (x * (1 + 2 * e))
    return 15.0 if n == 3 else 0.0


def cold_t2g4(zeta, JH):
    """Gap, 3P0 weight and chi/mu_B^2 at zero temperature for n = 4."""
    a = 5 * JH / zeta
    R = math.sqrt((a + 1) ** 2 + 8)
    gap = zeta * (R - a) / 2
    weight = (1 + (a + 1) / R) / 2
    return gap, weight, 12 * weight / gap


# ---------- tests of level schemes ----------
assert np.allclose(levels(4, 0.0, 1.0), [0] * 9 + [2] * 5 + [5], atol=1e-10)
# Remaining shifts are of order zeta/JH = 1e-5.
for n, expected in {1: [0] * 4 + [1.5] * 2,
                    2: [0] * 5 + [1] * 3 + [1.5],
                    4: [0] + [0.5] * 3 + [1.5] * 5,
                    5: [0] * 2 + [1.5] * 4}.items():
    assert np.allclose(levels(n, 1.0, 1e5)[:len(expected)], expected, atol=1e-4)

# ---------- Kotani formulas against the full calculation at JH >> zeta ----------
worst = 0.0
for n in range(1, 7):
    for x in (0.3, 1.0, 3.0, 15.0):
        formula = kotani_mu2(n, x)
        deviation = abs(mu2_full(n, 1.0, 1e5, 1 / x) - formula) / max(formula, 1.0)
        worst = max(worst, deviation)
assert worst < 5e-4

# ---------- high-temperature expansion ----------
xs = sp.symbols('x', positive=True)
for n, S, sign in ((1, sp.Rational(1, 2), -1), (2, sp.Integer(1), -1),
                   (4, sp.Integer(1), 1), (5, sp.Rational(1, 2), 1)):
    series = sp.series(kotani_mu2(n, xs, sp.exp), xs, 0, 2).removeO()
    slope = 4 * sign / (2 * S) * 2 * S * (S + 1) / 3
    assert sp.simplify(series - (4 * S * (S + 1) + 2 + slope * xs)) == 0

# ---------- intermediate coupling for n = 4 ----------
worst_cold = 0.0
for ratio in (0.0, 0.3, 1.0, 5.0, 50.0):
    gap, weight, chi = cold_t2g4(1.0, ratio)
    assert abs(levels(4, 1.0, ratio)[1] - gap) < 1e-9
    kT = 0.01
    chi_full = mu2_full(4, 1.0, ratio, kT) / (3 * kT)
    worst_cold = max(worst_cold, abs(chi_full / chi - 1))
assert worst_cold < 1e-4
assert abs(cold_t2g4(1.0, 0.0)[2] - 16 / 3) < 1e-12
assert abs(cold_t2g4(1.0, 1e6)[2] - 24) < 1e-3

# ---------- worked example: round model parameters in cm^-1 ----------
k_cm = const.k / (const.h * const.c * 100)
mu_B = const.physical_constants['Bohr magneton'][0]
ions = {'Os(IV)-like': (3000.0, 3000.0), 'Mn(III)-like': (300.0, 6000.0)}


def chi_molar_cgs(mu2, T):
    chi_si = const.mu_0 * const.N_A * mu_B ** 2 * mu2 / (3 * const.k * T)
    return chi_si * 1e6 / (4 * math.pi)


kT300 = k_cm * 300
spin_only = math.sqrt(8)
print(f"kT at 300 K = {kT300:.2f} cm^-1")
print(f"spin-only moment for S=1 = {spin_only:.3f} mu_B")
print(f"largest deviation, Kotani vs full at JH=1e5 zeta = {worst:.1e}")
print(f"largest deviation, cold chi formula vs full = {worst_cold:.1e}")
peak = minimize_scalar(lambda x: -kotani_mu2(4, x), bounds=(0.2, 6),
                       method='bounded')
print(f"t2g^4 Kotani maximum: x = {peak.x:.3f}, "
      f"moment = {math.sqrt(-peak.fun):.3f} mu_B")
print(f"t2g^4 moment for zeta << kT << JH = {math.sqrt(10):.3f} mu_B")

table = {}
for name, (zeta, JH) in ions.items():
    gap, weight, chi0 = cold_t2g4(zeta, JH)
    print(f"{name}: zeta = {zeta:.0f} cm^-1, JH = {JH:.0f} cm^-1")
    print(f"  x at 300 K = {zeta / kT300:.3f}")
    print(f"  gap J=0 to J=1: {gap:.1f} cm^-1 = {gap / k_cm:.0f} K "
          f"(Kotani limit {zeta / 2:.0f} cm^-1)")
    print(f"  3P0 weight in ground state = {weight:.4f}")
    print(f"  cold chi*zeta/mu_B^2 = {chi0 * zeta:.3f}")
    print(f"  temperature of Kotani maximum = {zeta / (k_cm * peak.x):.0f} K")
    for T in (10, 30, 100, 300):
        full = mu2_full(4, zeta, JH, k_cm * T)
        table[name, T] = full
        print(f"  T={T:3d} K: Kotani {math.sqrt(kotani_mu2(4, zeta / (k_cm * T))):.3f}"
              f" mu_B, full {math.sqrt(full):.3f} mu_B, "
              f"chi {chi_molar_cgs(full, T):.3e} cm^3/mol")

os_zeta, os_JH = ions['Os(IV)-like']
cold_moment = math.sqrt(3 * kT300 * cold_t2g4(os_zeta, os_JH)[2])
jj_moment = math.sqrt(3 * kT300 * cold_t2g4(os_zeta, 0.0)[2])
print(f"Os-like, 300 K, from cold chi formula = {cold_moment:.3f} mu_B")
print(f"Os-like, 300 K, cold chi formula with JH=0 = {jj_moment:.3f} mu_B")
control = mu2_full(4, 300.0, os_JH, kT300)
print(f"control: Os-like JH but zeta=300 cm^-1, 300 K = "
      f"{math.sqrt(control):.3f} mu_B")
chi_ratio = table['Mn(III)-like', 300] / table['Os(IV)-like', 300]
print(f"chi ratio Mn-like/Os-like at 300 K = {chi_ratio:.2f}")

# The Os-like susceptibility is flat in T; its moment is reduced but not zero.
assert abs(table['Os(IV)-like', 300] / 300
           / (table['Os(IV)-like', 10] / 10) - 1) < 0.01
assert abs(cold_moment ** 2 / table['Os(IV)-like', 300] - 1) < 0.01
assert 1.0 < math.sqrt(table['Os(IV)-like', 300]) < spin_only
# Finite JH lowers the Os-like moment below the Kotani value.
assert table['Os(IV)-like', 300] < kotani_mu2(4, os_zeta / kT300)
# The Mn-like ion exceeds spin-only at 300 K and loses its moment on cooling.
assert math.sqrt(table['Mn(III)-like', 300]) > spin_only
assert table['Mn(III)-like', 10] < 0.25 * table['Mn(III)-like', 300]
# Changing zeta alone restores the moment, so zeta is the cause.
assert abs(math.sqrt(control / table['Mn(III)-like', 300]) - 1) < 0.05

print("moments at 300 K in mu_B, Kotani / full, same zeta and JH for all n:")
for n in range(1, 6):
    parts = []
    for name, (zeta, JH) in ions.items():
        limit = math.sqrt(kotani_mu2(n, zeta / kT300))
        full = math.sqrt(mu2_full(n, zeta, JH, kT300))
        parts.append(f"{name} {limit:.3f} / {full:.3f}")
    print(f"  n={n}: " + "; ".join(parts))

print("checks complete")
```

Printed output:

```
kT at 300 K = 208.51 cm^-1
spin-only moment for S=1 = 2.828 mu_B
largest deviation, Kotani vs full at JH=1e5 zeta = 8.2e-06
largest deviation, cold chi formula vs full = 4.9e-09
t2g^4 Kotani maximum: x = 2.211, moment = 3.624 mu_B
t2g^4 moment for zeta << kT << JH = 3.162 mu_B
Os(IV)-like: zeta = 3000 cm^-1, JH = 3000 cm^-1
  x at 300 K = 14.388
  gap J=0 to J=1: 2449.9 cm^-1 = 3525 K (Kotani limit 1500 cm^-1)
  3P0 weight in ground state = 0.9523
  cold chi*zeta/mu_B^2 = 13.993
  temperature of Kotani maximum = 1953 K
  T= 10 K: Kotani 0.408 mu_B, full 0.312 mu_B, chi 1.216e-03 cm^3/mol
  T= 30 K: Kotani 0.707 mu_B, full 0.540 mu_B, chi 1.216e-03 cm^3/mol
  T=100 K: Kotani 1.292 mu_B, full 0.986 mu_B, chi 1.216e-03 cm^3/mol
  T=300 K: Kotani 2.234 mu_B, full 1.708 mu_B, chi 1.216e-03 cm^3/mol
Mn(III)-like: zeta = 300 cm^-1, JH = 6000 cm^-1
  x at 300 K = 1.439
  gap J=0 to J=1: 155.9 cm^-1 = 224 K (Kotani limit 150 cm^-1)
  3P0 weight in ground state = 0.9998
  cold chi*zeta/mu_B^2 = 23.081
  temperature of Kotani maximum = 195 K
  T= 10 K: Kotani 1.292 mu_B, full 1.267 mu_B, chi 2.006e-02 cm^3/mol
  T= 30 K: Kotani 2.234 mu_B, full 2.192 mu_B, chi 2.003e-02 cm^3/mol
  T=100 K: Kotani 3.451 mu_B, full 3.432 mu_B, chi 1.473e-02 cm^3/mol
  T=300 K: Kotani 3.577 mu_B, full 3.577 mu_B, chi 5.333e-03 cm^3/mol
Os-like, 300 K, from cold chi formula = 1.708 mu_B
Os-like, 300 K, cold chi formula with JH=0 = 1.055 mu_B
control: Os-like JH but zeta=300 cm^-1, 300 K = 3.576 mu_B
chi ratio Mn-like/Os-like at 300 K = 4.39
moments at 300 K in mu_B, Kotani / full, same zeta and JH for all n:
  n=1: Os(IV)-like 0.527 / 0.527; Mn(III)-like 1.577 / 1.577
  n=2: Os(IV)-like 1.458 / 1.227; Mn(III)-like 2.547 / 2.542
  n=3: Os(IV)-like 3.873 / 3.684; Mn(III)-like 3.873 / 3.873
  n=4: Os(IV)-like 2.234 / 1.708; Mn(III)-like 3.577 / 3.577
  n=5: Os(IV)-like 1.886 / 1.886; Mn(III)-like 2.536 / 2.536
checks complete
```
